# Why phonon-assisted Auger recombination usually has the weaker temperature dependence: test program

```python
"""Temperature dependence of direct and phonon-assisted Auger recombination.

Result under test, for two electrons + one hole -> one hot electron:
  direct:           C ~ T^(-3/2) exp(-Ea/kT),  Ea = Eg*mc/(mc+mh)
  phonon-assisted:  C ~ 2N+1 = coth(hw/2kT)
C = rate/(n^2 p); Eg = gap; mc, mh = electron and heavy-hole masses;
N = phonon occupation; hw = phonon energy; exponent = d ln C / d ln T.
Matrix elements are constant in the main model; some corrections are sized.
Energies are in eV, lengths in nm, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize, brentq
from scipy.special import roots_genlaguerre, dawsn

KB = sc.k / sc.e
H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0, eV nm^2
GAP, MC, MH, HW = 1.42, 0.067, 0.50, 0.036        # rough GaAs-like values
MSO, SPLIT = 0.17, 0.34                         # split-off band, rough
GAP_SHIFT = 0.45e-3                             # gap shrinkage, eV/K, rough
DENSITY = 1e-3                                  # nm^-3, equals 1e18 cm^-3
EPS = 12.9                                      # static permittivity, rough
LATTICE = 0.565                                 # lattice constant, nm, rough
A = MC / (MC + MH)
EA = A * GAP
T0, T1 = 300.0, 400.0


def nodes(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (x + 1) * (high - low) / 2, w * (high - low) / 2


def exponent(func, T=T0, h=0.01):
    return (np.log(func(T * np.exp(h))) - np.log(func(T * np.exp(-h)))) / (2 * h)


def gamma_average(func, shape):
    """Average over a gamma distribution of unit scale."""
    x, w = roots_genlaguerre(40, shape - 1)
    return np.sum(w * func(x)) / np.sum(w)


# ---------- threshold by constrained minimisation ----------
def threshold_numeric(masses, final_mass, gap):
    m = np.array(masses)

    def kinetic(v):
        return np.sum(np.sum(v.reshape(3, 3)**2, axis=1) * final_mass / m)

    def balance(v):
        total = v.reshape(3, 3).sum(axis=0)
        return total @ total - kinetic(v) - gap

    start = np.array([.2, .1, .05, .15, -.05, .1, .8, .3, -.1])
    res = minimize(kinetic, start, method="SLSQP",
                   constraints={"type": "eq", "fun": balance},
                   options={"ftol": 1e-13, "maxiter": 500})
    assert abs(balance(res.x)) < 1e-6
    return res.fun


ea_numeric = threshold_numeric([MC, MC, MH], MC, GAP)
assert abs(ea_numeric / EA - 1) < 1e-4
ea_so = MSO / (2 * MH + MC - MSO) * (GAP - SPLIT)
assert abs(threshold_numeric([MH, MH, MC], MSO, GAP - SPLIT) / ea_so - 1) < 1e-4


# ---------- direct process ----------
def direct_leading(T, gap=GAP):
    kT = KB * T
    return (2 / np.sqrt(np.pi) * A**1.5 * np.sqrt(gap) / (1 + A)**3
            * kT**-1.5 * np.exp(-A * gap / kT))


def direct_reduced(T, gap=GAP):
    """Reduced integral, with the slow square root kept."""
    kT = KB * T
    root = gamma_average(lambda y: np.sqrt(1 + y * kT / (gap * (1 + A))), 3)
    return direct_leading(T, gap) * root


def coulomb_vertex(k1, kh, cosine, T):
    """Band overlap times squared screened Coulomb factor, relative units.
    Classical Debye screening by electrons and holes, each at DENSITY; the
    phonon exponent depends strongly on the density and screening model.
    Wavevectors are in units of sqrt(2 mc kT)/hbar."""
    kT = KB * T
    lam2 = 2 * DENSITY * sc.e / sc.epsilon_0 * 1e9 / (EPS * kT)
    lam2 = lam2 * H2 / (MC * kT)
    q2 = k1**2 + kh**2 + 2 * k1 * kh * cosine
    return k1**2 * (1 - cosine**2) / (q2 + lam2)**2 / kT


def fermi_level(T):
    """Electron Fermi level above the band edge, in units of kT."""
    k, w = nodes(60, 0, 6)
    scale = (MC * KB * T / H2)**1.5 / np.pi**2
    return brentq(lambda eta: scale * np.sum(
        w * k**2 / (np.exp(k**2 - eta) + 1)) - DENSITY, -10, 10)


def direct_carriers(T, degenerate=False, vertex=False):
    """Energy delta averaged in the original carrier coordinates."""
    kT, r = KB * T, MC / MH
    k, wk = nodes(20, 0, 4.3)
    occ = (1 / (np.exp(k**2 - fermi_level(T)) + 1) if degenerate
           else np.exp(-k**2))
    wk = wk * k**2 * occ
    wk = wk / wk.sum()
    c, wc = nodes(14, -1, 1)
    k1, k2 = k[:, None, None, None], k[None, :, None, None]
    c12, ch = c[None, None, :, None], c[None, None, None, :]
    weight = (wk[:, None, None, None] * wk[None, :, None, None]
              * wc[None, None, :, None] * wc[None, None, None, :] / 4)
    pair = np.sqrt(k1**2 + k2**2 + 2 * k1 * k2 * c12)
    rest = 2 * k1 * k2 * c12 - GAP / kT
    assert rest.max() < 0                       # one positive root only
    root = np.sqrt((pair * ch)**2 - (1 - r) * rest)
    kh = (root - pair * ch) / (1 - r)
    hole = 4 / np.sqrt(np.pi) * r**1.5 * kh**2 * np.exp(-r * kh**2)
    value = weight * hole / (2 * root)
    if vertex:
        c1 = np.clip((k1 + k2 * c12) / pair, -1, 1)
        cross = np.sqrt(1 - c1**2) * np.sqrt(1 - ch**2)
        angles = (np.arange(6) + 0.5) * np.pi / 6
        value = value * sum(coulomb_vertex(k1, kh, c1 * ch + cross * np.cos(p), T)
                            for p in angles) / 6
    return value.sum() / kT


for T in (200.0, T0, T1):
    assert abs(direct_carriers(T) / direct_reduced(T) - 1) < 2e-3
    assert abs(direct_leading(T) / direct_reduced(T) - 1) < 0.05
s_dir = exponent(direct_carriers)
s_dir_formula = EA / (KB * T0) - 1.5
assert abs(s_dir - s_dir_formula) < 0.05

# ---------- explicit phonon-wavevector sum: no dependence on Q ----------
axis = np.linspace(-1.8, 1.8, 121)              # units of final wavevector
cell, width = (axis[1] - axis[0])**3, 0.1       # width in eV
shell_sums = []
for Q in ([0, 0, 0], [0.31, -0.17, 0.23]):
    k_sq = ((axis[:, None, None] + Q[0])**2 + (axis[None, :, None] + Q[1])**2
            + (axis[None, None, :] + Q[2])**2)
    line = np.exp(-((GAP * (k_sq - 1)) / width)**2 / 2)
    shell_sums.append(line.sum() * cell / (width * np.sqrt(2 * np.pi)))
for total in shell_sums:
    assert abs(total / (2 * np.pi / GAP) - 1) < 3e-3


# ---------- phonon occupation from oscillator matrices ----------
def occupation(T):
    return 1 / np.expm1(HW / (KB * T))


def oscillator_factor(T, size=200):
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    square = np.diag((lower + lower.T) @ (lower + lower.T))
    prob = np.exp(-np.arange(size) * HW / (KB * T))
    return np.sum(prob * square) / prob.sum()


def phonon_exponent(T):
    x = HW / (KB * T)
    return x / np.sinh(x)


for T in (50.0, 150.0, T0, T1, 1000.0):
    assert abs(oscillator_factor(T) / (2 * occupation(T) + 1) - 1) < 1e-9
    s = exponent(oscillator_factor, T)
    assert abs(s - phonon_exponent(T)) < 1e-3 and s < 1


# ---------- phonon-assisted process ----------
def phonon_full(T, gap=GAP, frozen=None):
    """Thermal average of emission plus absorption; final states ~ sqrt(E)."""
    kT = KB * T
    N = occupation(T) if frozen is None else frozen
    return gamma_average(lambda y: N * np.sqrt(gap + y * kT + HW)
                         + (N + 1) * np.sqrt(gap + y * kT - HW), 4.5)


for T in (20.0, T0, T1):
    simple = np.sqrt(GAP) / np.tanh(HW / (2 * KB * T))
    assert abs(phonon_full(T) / simple - 1) < 0.07
s_ph = exponent(phonon_full)
s_frozen = exponent(lambda T: phonon_full(T, frozen=occupation(T0)))
assert abs(s_ph - phonon_exponent(T0)) < 0.07
assert abs(s_frozen) < 0.07
assert s_dir > s_ph

# ---------- condition and reversal ----------
gap_equal = (1.5 + phonon_exponent(T0)) * KB * T0 / A
NARROW = 0.40
s_dir_narrow = exponent(lambda T: direct_reduced(T, NARROW))
s_ph_narrow = exponent(lambda T: phonon_full(T, NARROW))
assert NARROW < gap_equal < GAP and s_dir_narrow < s_ph_narrow

# ---------- neglected effects ----------
alpha = (1 - MC)**2 / GAP                       # Kane nonparabolicity, 1/eV
ratio = (2 * MC + MH) / MC
ea_kane = brentq(lambda K: K * ratio
                 - (GAP + K) * (1 + alpha * (GAP + K)), 0, 0.5)


def kane_dos_average(T):
    def dos(y):
        E = GAP + y * KB * T
        return np.sqrt(E * (1 + alpha * E)) * (1 + 2 * alpha * E)
    return gamma_average(dos, 4.5)


s_kane_dos = exponent(kane_dos_average)
s_gap = exponent(lambda T: direct_reduced(T, GAP - GAP_SHIFT * (T - T0)))
s_deg = exponent(lambda T: direct_carriers(T, degenerate=True))


def finite_part(u0):
    """Finite part of <1/(u0-u)^2>, u = K_Q/kT with Maxwell statistics."""
    x = np.sqrt(u0)
    D = dawsn(x)
    return -2 / x * (D + x * (1 - 2 * x * D))


u = (np.arange(30000) + 0.5) * 0.002
density_u = 2 / np.sqrt(np.pi) * np.sqrt(u) * np.exp(-u)
u_res, blur = EA / (KB * T0), 0.02
d = u_res - u
regular = np.sum(density_u * (d**2 - blur**2) / (d**2 + blur**2)**2) * 0.002
assert abs(regular / finite_part(u_res) - 1) < 0.015   # finite blur


def denominator(T):
    """Mean inverse-square energy denominator relative to 1/Eg^2.
    Covers only the path through a virtual electron state. The path where
    the phonon scatters the hole first has smaller denominators and can
    carry much more weight; it is not computed here."""
    kT = KB * T
    return (EA / kT)**2 * gamma_average(
        lambda y: finite_part(A * (GAP / kT + y)), 3)


s_den = exponent(denominator)


def vertex_thermal(T):
    r = MC / MH
    k, wk = nodes(40, 0, 5)
    w = wk * k**2 * np.exp(-k**2)
    w = w / w.sum()
    c, wc = nodes(30, -1, 1)
    v = coulomb_vertex(k[:, None, None], k[None, :, None] / np.sqrt(r),
                       c[None, None, :], T)
    return np.einsum("i,j,k,ijk", w, w, wc / 2, v)


s_dir_vertex = exponent(lambda T: direct_carriers(T, vertex=True))
s_ph_vertex = s_ph + exponent(vertex_thermal)
assert s_deg > s_ph and s_gap > s_ph
assert s_dir > s_ph + s_den and s_dir_vertex > s_ph_vertex

# ---------- printed numbers ----------
print(f"gap: {GAP:.2f} eV; phonon energy: {1e3*HW:.0f} meV")
print(f"masses mc, mh: {MC:.3f}, {MH:.2f} m0")
print(f"mass fraction a = mc/(mc+mh): {A:.4f}")
print(f"direct activation energy, formula: {EA:.4f} eV")
print(f"direct activation energy, minimisation: {ea_numeric:.4f} eV")
k_hot = np.sqrt(MC * (GAP + EA) / H2)
print(f"hot electron at threshold: {GAP+EA:.3f} eV, {k_hot:.2f} nm^-1")
print(f"zone boundary 2 pi/lattice constant: {2*np.pi/LATTICE:.1f} nm^-1")
for T in (200.0, T0, T1):
    print(f"T = {T:.0f} K: kT = {1e3*KB*T:.2f} meV, Ea/kT = {EA/(KB*T):.3f}")
    print(f"  exp(-Ea/kT) = {np.exp(-EA/(KB*T)):.3e}")
    print(f"  N = {occupation(T):.3f}, 2N+1 = {2*occupation(T)+1:.3f}")
    print(f"  direct delta average, carriers: {direct_carriers(T):.4e} 1/eV")
    print(f"  direct delta average, leading:  {direct_leading(T):.4e} 1/eV")
print(f"phonon sum / density of states, Q=0: {shell_sums[0]*GAP/2/np.pi:.4f}")
print(f"phonon sum / density of states, Q>0: {shell_sums[1]*GAP/2/np.pi:.4f}")
print(f"direct exponent 300 K, carriers: {s_dir:.2f}")
print(f"direct exponent 300 K, formula: {s_dir_formula:.2f}")
print(f"phonon exponent 300 K, full average: {s_ph:.2f}")
print(f"phonon exponent 300 K, x/sinh x: {phonon_exponent(T0):.2f}")
print(f"phonon exponent with N frozen: {s_frozen:.3f}")
print(f"direct C(400 K)/C(300 K), carriers: "
      f"{direct_carriers(T1)/direct_carriers(T0):.2f}")
print(f"direct C(400 K)/C(300 K), leading: "
      f"{direct_leading(T1)/direct_leading(T0):.2f}")
print(f"phonon C(400 K)/C(300 K), full: {phonon_full(T1)/phonon_full(T0):.3f}")
print(f"phonon C(400 K)/C(300 K), 2N+1: "
      f"{(2*occupation(T1)+1)/(2*occupation(T0)+1):.3f}")
print(f"gap of equal exponents, same masses, 300 K: {gap_equal:.2f} eV")
print(f"gap {NARROW:.2f} eV: direct exponent {s_dir_narrow:.2f}, "
      f"phonon {s_ph_narrow:.2f}")
print(f"Kane nonparabolicity: {alpha:.3f} 1/eV")
print(f"Ea, only hot electron nonparabolic: {ea_kane:.3f} eV, Ea/kT = {ea_kane/(KB*T0):.1f}")
print(f"phonon exponent from nonparabolic final states: {s_kane_dos:+.2f}")
print(f"gap shrinkage: {1e3*GAP_SHIFT:.2f} meV/K; direct exponent {s_gap:.2f}")
print(f"electron density for degeneracy: {DENSITY*1e21:.1e} cm^-3")
print(f"Fermi level: {fermi_level(T0):.2f} kT; direct exponent {s_deg:.2f}")
print(f"virtual-electron denominator factor at 300 K: {denominator(T0):.2f}")
print(f"virtual-electron denominator change of phonon exponent: {s_den:+.2f}")
print(f"with Debye-screened Coulomb vertex: direct exponent {s_dir_vertex:.2f}, "
      f"phonon {s_ph_vertex:.2f}")
print(f"split-off mass {MSO:.2f} m0, splitting {SPLIT:.2f} eV")
print(f"activation energy with hot split-off hole: {ea_so:.3f} eV")
print("tests ok")
```

It prints:

```
gap: 1.42 eV; phonon energy: 36 meV
masses mc, mh: 0.067, 0.50 m0
mass fraction a = mc/(mc+mh): 0.1182
direct activation energy, formula: 0.1678 eV
direct activation energy, minimisation: 0.1678 eV
hot electron at threshold: 1.588 eV, 1.67 nm^-1
zone boundary 2 pi/lattice constant: 11.1 nm^-1
T = 200 K: kT = 17.23 meV, Ea/kT = 9.736
  exp(-Ea/kT) = 5.912e-05
  N = 0.141, 2N+1 = 1.283
  direct delta average, carriers: 1.0373e-03 1/eV
  direct delta average, leading:  1.0208e-03 1/eV
T = 300 K: kT = 25.85 meV, Ea/kT = 6.491
  exp(-Ea/kT) = 1.518e-03
  N = 0.331, 2N+1 = 1.661
  direct delta average, carriers: 1.4607e-02 1/eV
  direct delta average, leading:  1.4264e-02 1/eV
T = 400 K: kT = 34.47 meV, Ea/kT = 4.868
  exp(-Ea/kT) = 7.689e-03
  N = 0.543, 2N+1 = 2.086
  direct delta average, carriers: 4.8437e-02 1/eV
  direct delta average, leading:  4.6940e-02 1/eV
phonon sum / density of states, Q=0: 0.9994
phonon sum / density of states, Q>0: 0.9994
direct exponent 300 K, carriers: 5.01
direct exponent 300 K, formula: 4.99
phonon exponent 300 K, full average: 0.78
phonon exponent 300 K, x/sinh x: 0.74
phonon exponent with N frozen: 0.038
direct C(400 K)/C(300 K), carriers: 3.32
direct C(400 K)/C(300 K), leading: 3.29
phonon C(400 K)/C(300 K), full: 1.273
phonon C(400 K)/C(300 K), 2N+1: 1.256
gap of equal exponents, same masses, 300 K: 0.49 eV
gap 0.40 eV: direct exponent 0.40, phonon 0.87
Kane nonparabolicity: 0.613 1/eV
Ea, only hot electron nonparabolic: 0.411 eV, Ea/kT = 15.9
phonon exponent from nonparabolic final states: +0.11
gap shrinkage: 0.45 meV/K; direct exponent 5.59
electron density for degeneracy: 1.0e+18 cm^-3
Fermi level: 1.62 kT; direct exponent 4.20
virtual-electron denominator factor at 300 K: 1.77
virtual-electron denominator change of phonon exponent: +0.38
with Debye-screened Coulomb vertex: direct exponent 6.03, phonon 1.41
split-off mass 0.17 m0, splitting 0.34 eV
activation energy with hot split-off hole: 0.205 eV
tests ok
```
